Lowest-order phonon self-energy: loop, tadpole and bubble with every factor

**Q.** Anharmonic formulas differ in their factorials and frequency factors. What Hamiltonian do you mean?

**A.** A stable system with finitely many modes, all with ω_a > 0, in units ħ = k_B = 1. If e_ia are the orthonormal eigenvectors of the mass-weighted force matrix, the displacements are

x_i = Σ_a u_ia A_a, u_ia = e_ia/√(2m_iω_a), A_a = a_a + a_a†.

Inserting this in the Taylor series of the potential gives

H = H₀ + V₃ + V₄, H₀ = Σ_a ω_a(a_a†a_a + ½),
V₃ = (1/3!) Σ Φ_abc A_aA_bA_c, V₄ = (1/4!) Σ Φ_abcd A_aA_bA_cA_d.

Here Φ_abc = Σ_ijk (∂³V/∂x_i∂x_j∂x_k) u_ia u_jb u_kc, and similarly at fourth order. The Φ are symmetric in their indices and are energies. Mode sums are unrestricted, so the pairs cd and dc both count.

**Q.** Why treat one quartic vertex together with two cubic ones?

**A.** I count cubic coefficients as order g and quartic ones as order g². One V₄ and two V₃ then contribute at the same order. The reversal g → −g, x → −x leaves H unchanged, and a correlation of two displacements is even under it. Corrections to that correlation therefore contain even powers of g, and the first terms neglected are of order g⁴.

**Q.** Define the self-energy before drawing diagrams for it.

**A.** With δA = A − ⟨A⟩, β = 1/T and A(τ) = e^{τH}A e^{−τH}, let

D_ab(τ) = −⟨𝒯 δA_a(τ) δA_b(0)⟩,
D_ab(iν) = ∫₀^β dτ e^{iντ} D_ab(τ), ν = 2πmT, m an integer.

𝒯 puts later τ to the left. The self-energy Π is defined by D⁻¹ = D₀⁻¹ − Π, where D₀ is the harmonic result. Inverting to first order in Π,

D = D₀ + D₀ΠD₀ + … .

It is convenient to write G = −D₀. Since a(τ) = a e^{−ωτ} in the harmonic system, for 0 ≤ τ ≤ β

G_a(τ) = (n_a+1)e^{−ω_aτ} + n_a e^{ω_aτ}, n_a = 1/(e^{βω_a} − 1).

Now e^{iνβ} = 1 and (n+1)(1−e^{−βω}) = n(e^{βω}−1) = 1, so the two exponentials integrate to

G_a(iν) = 1/(ω_a−iν) + 1/(ω_a+iν) = 2ω_a/(ω_a²+ν²).

At zero time G_a(0) = 2n_a+1, which I call N_a. The change in D is D₀ΠD₀ = GΠG, with no extra sign.

**Q.** How does the perturbation enter a thermal average?

**A.** Let U(τ) = e^{τH₀}e^{−τH}. Differentiation gives dU/dτ = −V(τ)U, with V(τ) evolving under H₀. Hence U(β) = 𝒯 exp(−∫₀^β V dτ), and e^{−βH} = e^{−βH₀}U(β). The full A(τ) equals U(τ)⁻¹A₀(τ)U(τ), where A₀ evolves under H₀, so the factors of U combine into

⟨𝒯 A_a(τ)A_b(0)⟩ = ⟨𝒯 U(β)A_a(τ)A_b(0)⟩₀ / ⟨U(β)⟩₀.

On the right everything evolves under H₀. The second-order term of the exponential carries ½.

**Q.** You will now replace long averages by pairs. Why is that allowed at finite temperature?

**A.** Take a product already in time order, with each X_j linear in ladder operators. Moving a to the right gives commutators, which are numbers:

⟨aX₂…X_k⟩₀ = Σ_j [a,X_j]⟨the rest⟩₀ + ⟨X₂…X_k a⟩₀.

The trace is cyclic and aρ₀ = e^{−βω}ρ₀a, so the last term is e^{−βω}⟨aX₂…X_k⟩₀. Therefore

(1−e^{−βω})⟨aX₂…X_k⟩₀ = Σ_j [a,X_j]⟨the rest⟩₀.

For k = 2 this says ⟨aX_j⟩₀ = [a,X_j]/(1−e^{−βω}). Putting that back gives ⟨aX₂…X_k⟩₀ = Σ_j ⟨aX_j⟩₀⟨the rest⟩₀. For a† the same steps hold with e^{+βω}. By linearity and repetition, the average is the sum over all complete pairings. Pairs keep their time order, so each contributes G_a(τ−τ′)δ_ab.

**Q.** Start with the quartic term. Where does its 4! go?

**A.** There are six operators and 15 pairings. Three join the external operators to each other; these are ⟨V₄⟩₀⟨AA⟩₀ and are cancelled by the denominator. In the others A_a chooses one of four legs, A_b one of the remaining three, and the last two legs pair together: 4·3 = 12.

The minus sign of D and the minus sign of −V₄ multiply to plus, so

δD_ab(τ) = (12/24) Σ_c Φ_abcc G_c(0) ∫₀^β dτ₁ G_a(τ−τ₁)G_b(τ₁).

Because (n+1)e^{−βω} = n, G has period β, and the convolution transforms into G_a(iν)G_b(iν). Removing these outer factors leaves the loop:

Π^loop_ab = ½ Σ_c Φ_abcc N_c.

Thermal and zero-point motion of mode c changes the average curvature felt by a and b. At T = 0, N_c = 1 and the zero-point part survives.

**Q.** Two cubic vertices give many more pairings. Account for all of them.

**A.** Eight operators have 7·5·3 = 105 pairings.

- Vacuum: the external operators pair together and the six legs pair in 15 ways. The denominator cancels these.
- Product of means: the external operators go to different vertices, and each vertex closes on itself. This gives 2·3·3 = 18.
- Tadpole: both external operators go to one vertex, whose third leg joins the other vertex. This gives 2·3·2·3 = 36.
- Bubble: the external operators go to different vertices, and two lines join these vertices. This gives 2·3·3·2 = 36.

The total is 105. For tadpole and bubble the prefactor is

½·(1/3!)²·36 = ½.

Here the two signs of −V₃ multiply to plus, so the minus in D survives and both contributions to Π start with −½.

**Q.** You have not disposed of the 18.

**A.** Compute the mean itself. At first order A_a pairs with one of three legs, so

⟨A_a⟩ = −(3/6) Σ_d Φ_add N_d ∫₀^β G_a dτ.

The integral is G_a(iν=0) = 2/ω_a, hence

⟨A_a⟩ = −Σ_d Φ_add N_d/ω_a.

The 18 pairings have prefactor ½·18/36 = ¼ = (3/6)², so they are the product ⟨A_a⟩⟨A_b⟩. The definition with δA subtracts it.

**Q.** And the tadpole?

**A.** Its internal line carries zero frequency, because the closed end has no time dependence:

Π^tad_ab = −½ Σ_cd Φ_abc (2/ω_c) Φ_cdd N_d
= −Σ_cd Φ_abcΦ_cdd N_d/ω_c
= Σ_c Φ_abc⟨A_c⟩.

The last form gives the meaning. Replacing one of the three factors in V₃ by its mean produces ½ΣΦ_abc⟨A_c⟩A_aA_b, a change of the harmonic force constants caused by the shifted equilibrium. For a single mode it is −Φ₁₁₁²N₁/ω₁ and never positive; with several modes a diagonal element can have either sign, as the example below shows.

**Q.** The bubble needs a frequency sum, where signs are easily lost.

**A.** Two lines run between the vertices, so

Π^bub_ab(iν) = −½ Σ_cd Φ_acdΦ_bcd P_cd(iν),
P_cd(iν) = T Σ_m G_c(iν_m)G_d(iν−iν_m).

Use the function b(z) = 1/(e^{βz}−1), which has poles at z = iν_m with residue T. For f falling at least as fast as z⁻², the integral of fb vanishes on large circles passing between these poles. The residues then add to zero:

T Σ_m f(iν_m) = −Σ Res[f b] over the poles of f.

Write G_c(z) = Σ_s s/(sω_c−z), s = ±1. Its residue at sω_c is −s. With f = G_c this gives b(ω_c) − b(−ω_c) = 2n_c+1, because b(−x) = −1−b(x). This confirms the loop factor.

For the bubble, f(z) = G_c(z)G_d(iν−z).

The poles z = sω_c contribute s b(sω_c)G_d(iν−sω_c). The weight is n_c for s = +1 and n_c+1 for s = −1.

The poles z = iν−rω_d, r = ±1, have residue +r in the G_d factor and contribute −r b(iν−rω_d)G_c(iν−rω_d). Since e^{iβν} = 1, b(iν−rω_d) = b(−rω_d). The weight is n_d+1 for r = +1 and n_d for r = −1.

Now put z = iν, S = ω_c+ω_d and R = ω_c−ω_d. The four terms are

n_c G_d(z−ω_c) = n_c[1/(S−z) − 1/(R−z)]
(n_c+1) G_d(z+ω_c) = (n_c+1)[1/(S+z) − 1/(R+z)]
(n_d+1) G_c(z−ω_d) = (n_d+1)[1/(S−z) + 1/(R+z)]
n_d G_c(z+ω_d) = n_d[1/(S+z) + 1/(R−z)].

Both S fractions collect 1+n_c+n_d, and both R fractions collect n_d−n_c. Therefore

P_cd(z) = (1+n_c+n_d)·2S/(S²−z²) + (n_d−n_c)·2R/(R²−z²).

The first term has poles at the energy of two phonons, the second at the difference of two phonon energies. The second vanishes at T = 0.

**Q.** If R = 0 and ν = 0, your simple poles merge. Is the second term then zero?

**A.** No. Use P_cd(iν) = ∫₀^β e^{iντ}G_c(τ)G_d(τ)dτ, which is the same sum in time language. For equal frequencies

G(τ)² = (n+1)²e^{−2ωτ} + n²e^{2ωτ} + 2n(n+1).

The constant integrates to zero for ν ≠ 0, but at ν = 0 it gives

P_static = 2n(n+1)/T.

The exponentials give the S term. Since −2 dn/dω = 2n(n+1)/T, the extra piece describes occupations that re-equilibrate when a static displacement changes ω. It exists at one isolated Matsubara frequency, so it is not part of the function continued from iν ≠ 0 to real z.

**Q.** How do I get a measurable frequency from Π?

**A.** For mode a, D₀⁻¹ = (z²−ω_a²)/(2ω_a). Setting D⁻¹ to zero gives

z² = ω_a² + 2ω_aΠ_aa(z), so z ≈ ω_a + Π_aa(ω_a).

Coupling through Π_ab to another mode b adds Π_ab² divided by (ω_a²−ω_b²)/(2ω_b) to Π_aa. This is of order g⁴, and it is negligible as long as |ω_a−ω_b| is large compared with the elements of Π.

**Q.** A finite system has discrete levels. At finite temperature, which level difference is that?

**A.** In general it is none of them individually. Insert energy eigenstates, with populations p_m, into D_aa(τ) and integrate:

D_aa(z) = Σ_mn (p_m−p_n)|⟨m|A_a|n⟩|²/(z−E_n+E_m).

Near ω_a the harmonic line splits into lines at ω_a+δ_l with weights W_l. Their total weight is 1 at leading order, because D₀ ≈ 1/(z−ω_a) there. Expanding in δ_l,

Σ_l W_l/(z−ω_a−δ_l) = Σ_l W_l/(z−ω_a) + Σ_l W_lδ_l/(z−ω_a)² + … .

The double pole of D₀ΠD₀ has coefficient Π_aa(ω_a). Comparing the two,

Σ_l W_lδ_l = Π_aa(ω_a).

So Π gives the weighted centroid. At T = 0 one line carries the leading weight, and the centroid becomes an excitation energy, provided no other level lies close to the one-phonon level. If ω_a = 3ω_b, for example, the term (4/24)Φ_abbb A_aA_b³ of V₄ couples the one-phonon state of a to the three-phonon state of b with matrix element (√6/6)Φ_abbb. Two V₃ vertices couple the same states at second order. If Φ_abb and Φ_bbb are the only cubic coefficients, the intermediate states (n_a, n_b) = (0,0), (0,2), (1,1) and (1,3) contribute 1, 27, −9 and −7 times (√6/36)Φ_abbΦ_bbb/ω_b, which adds (√6/3)Φ_abbΦ_bbb/ω_b to the matrix element. Both couplings are of order g², like the shifts, so the weight can divide between two lines, and Π gives only their centroid.

**Q.** Why should the lines split at all?

**A.** One quartic mode shows it. A²|n⟩ has components √(n(n−1)), 2n+1 and √((n+1)(n+2)) on n−2, n and n+2. The sum of their squares is ⟨n|A⁴|n⟩ = 6n²+6n+3. The first-order level shift is Φ/24 times this, and consecutive spacings change by

(Φ/24)[6(n+1)²+6(n+1)−6n²−6n] = Φ(n+1)/2.

The spacing depends on n, and several n are populated at T > 0.

**Q.** Show me numbers from a system in which all three diagrams matter.

**A.** Take masses 1 and 2 on a line, joined to a wall, to each other and to a second wall by springs k = 1, 0.5 and 2. These are model parameters, in units of a mass, a spring constant and ħ = k_B = 1. A spring with extension u has energy

k(u²/2 − gu³/6 + g²u⁴/24), g = 0.1.

The mass-weighted matrix has diagonal elements 1.5 and 1.25 and off-diagonal element −0.35355. Its trace is 2.75 and its determinant 1.75, so ω² = 1 and 1.75, and ω₁ = 1, ω₂ = 1.3229.

If w_sa is the extension of spring s per unit A_a, then Φ_abc = −gΣ_s k_s w_sa w_sb w_sc and Φ_abcd = g²Σ_s k_s w_sa w_sb w_sc w_sd. The needed values are

Φ₁₁₁ = 0.006804, Φ₁₁₂ = −0.016732,
Φ₁₂₂ = −0.005143, Φ₂₂₂ = 0.005534,
Φ₁₁₁₁ = 0.0008333, Φ₁₁₂₂ = 0.0006299, Φ₂₂₂₂ = 0.0023214.

For mode 1 at T = 0 the loop is

½(0.0008333+0.0006299) = 0.000732.

The tadpole is −0.000153. For the bubble at z = 1, the factors 2S/(S²−1) are 1.333, 1.057 and 0.882 for the pairs 11, 12 and 22:

−½[1.333Φ₁₁₁² + 2(1.057)Φ₁₁₂² + 0.882Φ₁₂₂²] = −0.000338.

The 2 counts the pairs 12 and 21. Summed before rounding, the three parts give a total shift of 0.000240, against 0.000241 from diagonalisation.

**Q.** Now warm it up.

**A.** At T = 0.6, n₁ = 0.2329 and n₂ = 0.1239, so N₁ = 1.4657 and N₂ = 1.2479. The mean displacements are

⟨A₁⟩ = −(Φ₁₁₁N₁+Φ₁₂₂N₂)/ω₁ = −0.003555,
⟨A₂⟩ = −(Φ₁₁₂N₁+Φ₂₂₂N₂)/ω₂ = 0.01332.

The tadpole for mode 1 is therefore

Φ₁₁₁⟨A₁⟩ + Φ₁₁₂⟨A₂⟩ = −0.000024 − 0.000223 = −0.000247.

The results at ω_a, with sums taken before rounding, are:

Mode 1: loop 0.001004, tadpole −0.000247, bubble −0.000439; sum 0.000317, exact centroid shift 0.000320.
Mode 2: loop 0.001910, tadpole 0.000092, bubble −0.000429; sum 0.001573, exact centroid shift 0.001570.

The sums differ from the diagonalised shifts by less than 1% of those shifts. In mode 1 the cubic terms cancel about two thirds of the loop, so the quartic term alone would badly overstate the shift. The weighted rms spreads of the lines are 0.000135 and 0.000589, about 40% of the shifts.

**Q.** Small numbers can agree by accident. What would expose a wrong factor?

**A.** Halving g. A wrong factor in a contributing diagram leaves an error of order g², which falls fourfold; the correct Π leaves order g⁴, which falls sixteenfold. The comparison diagonalises the Cartesian Hamiltonian in a finite basis of 676 functions and does not use the Φ. Between g = 0.05 and 0.025, the largest error in the matrix Π falls by 15.98 at ν = 0 and by 15.99 at the next Matsubara frequency. A run without cubic terms isolates the loop and gives 15.98. The mean displacement, whose next term is of order g³, gives 7.99, near the expected 8.

The static term can be tested in the same way. For the pair 11 at T = 0.6 it raises P from 1.466 to 2.423. If it is omitted, the error in Π(0) falls by 4.01 instead of 15.98.

**Q.** When should I distrust the result?

**A.** First, near a resonance, where ω_a approaches S for a pair with nonzero coupling, or approaches |R| at T > 0, where the factor n_d−n_c is nonzero. The bubble then has a small denominator, and the nearly degenerate states must be treated together. The same holds when two coupled modes lie within about Π of each other, and when a one-phonon level nearly coincides with a three-phonon level coupled to it by V₄ or by two V₃, although Π_aa shows no small denominator in these two cases.

Second, for soft modes or high temperature. When T is far above all mode frequencies, n ≈ T/ω − ½ and N ≈ 2T/ω. The loop and tadpole then grow in proportion to T, as do both occupation factors of the bubble, so small g alone does not guarantee a small correction.

Third, when you want a lifetime. In this finite system Π is real at real frequencies away from its poles. The spread found above is a set of discrete lines, and it should not be read as a decay rate.

Computed results

```
Units: hbar = k_B = 1, unit mass and unit spring constant
masses: [1. 2.]  springs: [1.  0.5 2. ]
g = 0.1, T = 0.6, nu_1 = 3.76991
basis: 26 functions per site, 676 in all
dynamical matrix 11, 12, 22: 1.50000 -0.35355 1.25000
mode frequencies omega_1, omega_2: 1.000000 1.322876
eigenvector of mode 1: 0.57735 0.81650
eigenvector of mode 2: 0.81650 -0.57735
Bose numbers n_1, n_2: 0.232857 0.123941
Phi3 111, 112, 122, 222: 0.006804 -0.016732 -0.005143 0.005534
Phi4 1111, 1112, 1122: 0.0008333 0.0000000 0.0006299
Phi4 1222, 2222: 0.0003873 0.0023214
quartic pairings: {'vacuum': 3, 'same vertex': 12}
cubic pairings: {'vacuum': 15, 'same vertex': 36, 'product of means': 18, 'bubble': 36}
direct sum T*sum D0, modes 1, 2: -1.465713 -1.247881
P_12(i nu_1) direct, formula: 0.32638090 0.32638090
P_11(0) direct, formula, without static term: 2.422642 2.422642 1.465713
<A_1>, <A_2> formula: -0.003555 0.013319
<A_1>, <A_2> exact:   -0.003576 0.013266
T=0.0, mode 1: loop, tadpole, bubble at omega: 0.000732 -0.000153 -0.000338
  shift: formula 0.000240, exact 0.000241; exact energy 1.000241
T=0.0, mode 2: loop, tadpole, bubble at omega: 0.001476 0.000055 -0.000298
  shift: formula 0.001233, exact 0.001232; exact energy 1.324107
T=0.6, mode 1: loop, tadpole, bubble at omega: 0.001004 -0.000247 -0.000439
  shift: formula 0.000317, exact centroid 0.000320; spread 0.000135
T=0.6, mode 2: loop, tadpole, bubble at omega: 0.001910 0.000092 -0.000429
  shift: formula 0.001573, exact centroid 0.001570; spread 0.000589
Pi(i nu_0) 11, 12, 22 formula: 0.000166 0.000232 0.001593
Pi(i nu_0) 11, 12, 22 exact:   0.000170 0.000233 0.001591
Pi(i nu_1) 11, 12, 22 formula: 0.000654 0.000227 0.001944
Pi(i nu_1) 11, 12, 22 exact:   0.000654 0.000227 0.001940
Error ratios, g = 0.05 to 0.025 (dimensionless):
  Pi(i nu_0), all diagrams: 15.977
  Pi(i nu_1), all diagrams: 15.994
  Pi(i nu_1), loop only: 15.982
  excitation energies, T=0: 15.991
  line centroids, T=0.6: 15.992
  mean displacement: 7.994
  Pi(i nu_0) without static term: 4.010
```
